**Surface recombination velocity against fixed charge in accumulated silicon**

The program tests S = S_n0 (N_A + Δn)·2εkT/Q², where S is the surface recombination velocity, S_n0 the electron capture velocity, N_A the acceptor density, Δn the excess density, ε the permittivity and Q the fixed charge per area. It solves Poisson's equation by finite volumes, without using the first integral, and inserts the surface densities into the full Shockley–Read–Hall rate of a midgap trap. It asserts the pressure balance for classical and Fermi–Dirac holes, an exponent within 0.03 of −2 between 5×10¹¹ and 2×10¹² cm⁻², and the half-charge depth. It also asserts the dependence on injection, temperature and both capture cross-sections, and the failure of the law at 5×10¹⁰ cm⁻². At 10¹² cm⁻² the law gives 0.702 cm/s and the numerical solution 0.698 cm/s. At 10¹³ cm⁻² Fermi–Dirac statistics lower S about threefold for the assumed effective density of states N_V = 3×10¹⁹ cm⁻³; a smaller N_V gives a stronger reduction. A separate Schrödinger–Poisson calculation with classical occupation and an assumed hole mass of 0.3 electron masses raises S by about 12 % at 10¹² cm⁻² and by about 37 % at 2×10¹² cm⁻². Even the sign of this correction depends on the hole mass: with 0.2 electron masses, S at 10¹² cm⁻² is about 8 % below the classical value. The estimate for randomly placed fixed charges, a factor of about 1.4, is good only to order of magnitude.

## Numerical check

```python
"""
Result under test: for negative fixed charge Q on a p-type semiconductor,
    S = S_n0 * (N_A + excess) * 2*eps*k*T / Q**2
in strong, nondegenerate accumulation, for traps near midgap.
S      surface recombination velocity, referred to the edge of the layer
S_n0   electron capture velocity = cross-section * thermal speed * traps
N_A    acceptor density; excess = injected carrier density at the edge
eps    permittivity of the semiconductor; T temperature
u      upward band bending divided by k*T (positive in accumulation)
Lengths are in cm, densities in cm^-3, charge numbers Q/q in cm^-2.
The Poisson equation is solved by finite volumes, without its first integral.
"""
import numpy as np
import mpmath
from scipy import constants as sc
from scipy.integrate import quad, trapezoid, cumulative_trapezoid
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.special import gamma as gamma_function

q, kB = sc.e, sc.k
eps0 = sc.epsilon_0 / 100.0            # F/cm
EPS_R, EPS_R_FILM = 11.7, 9.0
EPS = EPS_R * eps0
T0 = 300.0
N_A, EXCESS, N_I = 2e15, 1e14, 1e10
N_V = 3e19
GAP = 1.12                             # eV, rough
N_IT, SIGMA_N, SIGMA_P, V_TH = 1e10, 1e-14, 1e-16, 1e7
S_N0, S_P0 = SIGMA_N * V_TH * N_IT, SIGMA_P * V_TH * N_IT
DIFFUSION = 10.0                       # cm^2/s, rough, near a surface
AUGER = 1e-31                          # cm^6/s, rough
SETBACK = 1.5e-7                       # cm, charge to silicon, rough
MASS_HOLE, MASS_LONG, MASS_TRANS = 0.3, 0.92, 0.19


def edge_densities(excess=EXCESS, n_i=N_I):
    n0 = n_i**2 / N_A
    return N_A + n0 + excess, n0 + excess


def law_density(number, T=T0):
    return (q * number)**2 / (2 * EPS * kB * T)


def law_velocity(number, T=T0, excess=EXCESS):
    return S_N0 * (N_A + excess) / law_density(number, T)


def solve_poisson(z, number, T=T0, excess=EXCESS, n_i=N_I, holes=None):
    """Newton solution for u(z); holes(u) returns density and derivative."""
    p_d, n_d = edge_densities(excess, n_i)
    if holes is None:
        def holes(u):
            p = p_d * np.exp(u)
            return p, p
    vt = kB * T / q
    h = np.diff(z)
    volume = np.concatenate([h[:1] / 2, (h[1:] + h[:-1]) / 2])
    strength = q / (EPS * vt)
    wall_slope = -q * number / (EPS * vt)
    width = 2 * EPS * vt / (q * number)
    u = np.log1p(law_density(number, T) / p_d / (1 + z / width)**2)
    u[-1] = 0.0
    for _ in range(300):
        p, dp = holes(u)
        n = n_d * np.exp(-u)
        flux = np.concatenate([[wall_slope], np.diff(u) / h])
        residual = np.diff(flux) - volume * strength * (p - n - N_A)[:-1]
        band = np.zeros((3, len(h)))
        band[0, 1:] = 1 / h[:-1]
        band[2, :-1] = 1 / h[:-1]
        band[1] = -1 / h - volume * strength * (dp + n)[:-1]
        band[1, 1:] -= 1 / h[:-1]
        step = np.clip(solve_banded((1, 1), band, -residual), -1, 1)
        u[:-1] += step
        if np.max(np.abs(step)) < 1e-8:
            return u
    raise AssertionError("Poisson solution did not converge")


def trap_velocity(u_s, s_n=S_N0, s_p=S_P0, excess=EXCESS, n_i=N_I):
    """Full Shockley-Read-Hall surface rate of a midgap trap / excess."""
    p_d, n_d = edge_densities(excess, n_i)
    p, n = p_d * np.exp(u_s), n_d * np.exp(-u_s)
    rate = (n * p - n_i**2) / ((n + n_i) / s_p + (p + n_i) / s_n)
    return rate / excess


def fermi(order, eta):
    """Normalised Fermi-Dirac integral by the trapezoidal rule in sqrt(x)."""
    t = np.arange(0, 8.01, 0.1)
    weight = np.full(t.size, 0.1)
    weight[0] = 0.05
    eta = np.atleast_1d(eta)[:, None]
    power = t**int(round(2 * order + 1))
    values = 2 * power / (1 + np.exp(t**2 - eta))
    return values @ weight / gamma_function(order + 1)


p_d, n_d = edge_densities()
vt0 = kB * T0 / q
nm = 1e-7
z = nm * np.expm1(np.linspace(0, np.log1p(3000.0), 3000))
numbers = np.array([5e10, 1e11, 2e11, 5e11, 1e12, 2e12, 5e12, 1e13])
MAIN = 1e12
main = int(np.argmin(abs(numbers - MAIN)))

# Classical holes: pressure balance and recombination velocity
profiles = [solve_poisson(z, number) for number in numbers]
u_s = np.array([u[0] for u in profiles])
p_s = p_d * np.exp(u_s)
n_s = n_d * np.exp(-u_s)
balance = p_s - p_d + n_s - n_d - N_A * u_s
assert np.allclose(balance, law_density(numbers), rtol=2e-3)
S_num = np.array([trap_velocity(x) for x in u_s])
S_law = law_velocity(numbers)
exponent = np.diff(np.log(S_num)) / np.diff(np.log(numbers))
window = np.log(S_num[5] / S_num[3]) / np.log(numbers[5] / numbers[3])
assert abs(window + 2) < 0.03
assert abs(S_num[main] / S_law[main] - 1) < 0.02
assert abs(S_num[0] / S_law[0] - 1) > 0.2     # law must fail at low charge

# Half of the charge lies within the width b
width = 2 * EPS * vt0 / (q * MAIN)
p_profile = p_d * np.exp(profiles[main])
cumulative = cumulative_trapezoid(p_profile, z, initial=0)
half_share = np.interp(width, z, cumulative) / MAIN
assert abs(half_share - 0.5) < 0.01

# Electron capture controls the rate, hole capture does not
ratio_sp = trap_velocity(u_s[main], s_p=10 * S_P0) / S_num[main]
ratio_sn = trap_velocity(u_s[main], s_n=10 * S_N0) / S_num[main]
assert abs(ratio_sp - 1) < 0.01 and abs(ratio_sn - 10) < 0.1

# Injection and temperature dependence
high = 2e15
u_high = solve_poisson(z, MAIN, excess=high)[0]
S_high = trap_velocity(u_high, excess=high)
assert abs(S_high / law_velocity(MAIN, excess=high) - 1) < 0.02
T_hot = 333.15
u_hot = solve_poisson(z, MAIN, T=T_hot, n_i=1e11)[0]
ratio_hot = trap_velocity(u_hot, n_i=1e11) / S_num[main]
assert abs(ratio_hot - T_hot / T0) < 0.01

# Degenerate holes
reference = -mpmath.polylog(1.5, -mpmath.e**2)
assert abs(fermi(0.5, 2.0)[0] - float(mpmath.re(reference))) < 1e-8
eta_d = np.log(p_d / N_V)


def fermi_holes(u):
    return N_V * fermi(0.5, eta_d + u), N_V * fermi(-0.5, eta_d + u)


u_fd = np.array([solve_poisson(z, x, holes=fermi_holes)[0]
                 for x in numbers])
pressure = N_V * (fermi(1.5, eta_d + u_fd) - fermi(1.5, eta_d))
balance_fd = pressure + n_d * np.expm1(-u_fd) - N_A * u_fd
assert np.allclose(balance_fd, law_density(numbers), rtol=3e-3)
S_fd = S_N0 * np.exp(-u_fd)
exponent_fd = np.log(S_fd[-1] / S_fd[-2]) / np.log(numbers[-1] / numbers[-2])
assert S_fd[-1] < 0.7 * S_num[-1] and exponent_fd < -2.1


# Quantum carriers at a hard wall (Boltzmann occupation)
def thermal_gas(potential, h_cm, mass):
    """Density and wall pressure relative to the field-free bulk gas."""
    h = h_cm / 100
    m = mass * sc.m_e
    hop = sc.hbar**2 / (2 * m * h**2 * kB * T0)
    thermal_length = sc.h / np.sqrt(2 * np.pi * m * kB * T0)
    energy, states = eigh_tridiagonal(
        2 * hop + potential, np.full(potential.size - 1, -hop))
    occupation = np.exp(-energy) * thermal_length / h
    density = states**2 @ occupation
    return density, hop * (states[0]**2 @ occupation)


def quantum_surface(number, cells):
    """Band bending, hole and electron wall pressures, self-consistent."""
    h = 60 * nm / cells
    near = h * np.arange(cells + 1)
    grid = np.concatenate([near, near[-1] * np.geomspace(1, 50, 400)[1:]])
    u = solve_poisson(grid, number)
    factor = np.ones(grid.size)
    factor[0] = 0.0
    half = cells // 2

    def quantum_holes(x):
        p = p_d * factor * np.exp(x)
        return p, p

    for _ in range(80):
        density, _unused = thermal_gas(-u[1:cells], h, MASS_HOLE)
        factor[1:half] = density[:half - 1] * np.exp(-u[1:half])
        new = solve_poisson(grid, number, holes=quantum_holes)
        change = np.max(np.abs(new - u))
        u = new
        if change < 1e-6:
            break
    assert change < 1e-6
    hole_wall = thermal_gas(-u[1:cells], h, MASS_HOLE)[1]
    electron_wall = (thermal_gas(u[1:cells], h, MASS_LONG)[1]
                     + 2 * thermal_gas(u[1:cells], h, MASS_TRANS)[1]) / 3
    return u[0], hole_wall, electron_wall


for mass in (MASS_HOLE, MASS_LONG, MASS_TRANS):
    assert abs(thermal_gas(np.zeros(299), 0.2 * nm, mass)[1] - 1) < 0.01
quantum_numbers = [2e11, 1e12, 2e12]
quantum_ratio, extra_bending = [], []
for number in quantum_numbers:
    bend, hole_wall, electron_wall = quantum_surface(number, 300)
    expected = law_density(number) + p_d + n_d + N_A * bend
    assert abs(p_d * hole_wall / expected - 1) < 0.02
    classical = u_s[int(np.argmin(abs(numbers - number)))]
    quantum_ratio.append(electron_wall * np.exp(classical))
    extra_bending.append((bend - classical) * vt0 * 1e3)
fine = quantum_surface(MAIN, 600)[2] * np.exp(u_s[main])
grid_shift = fine / quantum_ratio[1] - 1
assert abs(grid_shift) < 0.03

# Other neglected effects at the main charge
eps_sum = (EPS_R + EPS_R_FILM) * eps0
k_screen = q * MAIN / (2 * vt0) / eps_sum
integral = quad(lambda x: x * np.exp(-2 * SETBACK * k_screen * x)
                / (1 + x)**2, 0, np.inf)[0]
sigma = np.sqrt(MAIN * q**2 / (2 * np.pi * eps_sum**2) * integral)
fluctuation = np.exp(sigma**2 / (2 * vt0**2))
trap_shift = (1 - N_IT / MAIN)**-2 - 1
level_drop = S_num[main] * trapezoid(np.expm1(profiles[main]), z) / DIFFUSION
assert level_drop < 0.01
auger = AUGER * p_d * numbers
field = q * MAIN / EPS / 1e6
bending = vt0 * u_s[main]
assert bending < GAP

print(f"T = {T0:.0f} K, kT/q = {vt0*1e3:.2f} mV, eps_r = {EPS_R}")
print(f"N_A = {N_A:.1e}, excess = {EXCESS:.1e}, N_V = {N_V:.1e} cm^-3")
print(f"n_i = {N_I:.1e} cm^-3, N_it = {N_IT:.1e} cm^-2")
print(f"sigma_n = {SIGMA_N:.0e}, sigma_p = {SIGMA_P:.0e} cm^2")
print(f"v_th = {V_TH:.0e} cm/s, S_n0 = {S_N0:.0f}, S_p0 = {S_P0:.0f} cm/s")
print(f"Main case Q/q = {MAIN:.1e} cm^-2, Q = {q*MAIN*1e6:.4f} uC/cm2")
print(f"surface field = {field:.4f} MV/cm")
print(f"width b = {width/nm:.3f} nm, hole charge in b / Q = {half_share:.4f}")
print(f"p_s law = {law_density(MAIN):.4e}, Poisson = {p_s[main]:.4e} cm^-3")
print(f"n_s Poisson = {n_s[main]:.4e} cm^-3, n_d = {n_d:.4e} cm^-3")
print(f"S law = {S_law[main]:.4f}, Poisson + SRH = {S_num[main]:.4f} cm/s")
print(f"band bending = {bending:.4f} eV, gap = {GAP} eV")
print("Q/q[cm^-2] p_s law, p_s Poisson[cm^-3] S law, S Poisson, S Fermi[cm/s]")
for i, number in enumerate(numbers):
    print(f"{number:.0e} {law_density(number):.3e} {p_s[i]:.3e} "
          f"{S_law[i]:.4g} {S_num[i]:.4g} {S_fd[i]:.4g}")
print("local exponents of S Poisson:", " ".join(f"{x:.3f}" for x in exponent))
print(f"exponent from 5e11 to 2e12 cm^-2 = {window:.4f}")
print(f"Fermi-Dirac exponent from 5e12 to 1e13 cm^-2 = {exponent_fd:.3f}")
print(f"S ratio for tenfold sigma_p = {ratio_sp:.5f}")
print(f"S ratio for tenfold sigma_n = {ratio_sn:.5f}")
print(f"S at excess {high:.0e} cm^-3 = {S_high:.4f} cm/s, "
      f"law {law_velocity(MAIN, excess=high):.4f} cm/s")
print(f"S ratio {T_hot:.2f} K to {T0:.0f} K = {ratio_hot:.4f}")
print(f"masses/m_e: hole {MASS_HOLE}, electron {MASS_LONG}, {MASS_TRANS}")
for number, ratio, extra in zip(quantum_numbers, quantum_ratio,
                                extra_bending):
    print(f"Q/q = {number:.0e} cm^-2: quantum/classical S = {ratio:.3f}, "
          f"extra bending = {extra:.2f} meV")
print(f"shift of quantum ratio on halving the grid = {grid_shift*100:.2f} %")
print(f"inverse square root of charge density = {MAIN**-0.5/nm:.1f} nm")
print(f"charge setback = {SETBACK/nm:.1f} nm, film eps_r = {EPS_R_FILM}")
print(f"potential fluctuation = {sigma*1e3:.1f} mV, "
      f"S factor about {fluctuation:.2f}")
print(f"S change if all traps hold a hole charge = {trap_shift*100:.2f} %")
print(f"electron quasi-Fermi drop / kT = {level_drop:.2e} "
      f"(D = {DIFFUSION:.0f} cm2/s)")
print(f"Auger coefficient = {AUGER:.0e} cm^6/s")
print(f"Classical Auger S at 1e12 = {auger[main]:.2e}, at 1e13 = {auger[-1]:.2e} cm/s")
print("all tests passed")
```

Printed output:

```
T = 300 K, kT/q = 25.85 mV, eps_r = 11.7
N_A = 2.0e+15, excess = 1.0e+14, N_V = 3.0e+19 cm^-3
n_i = 1.0e+10 cm^-3, N_it = 1.0e+10 cm^-2
sigma_n = 1e-14, sigma_p = 1e-16 cm^2
v_th = 1e+07 cm/s, S_n0 = 1000, S_p0 = 10 cm/s
Main case Q/q = 1.0e+12 cm^-2, Q = 0.1602 uC/cm2
surface field = 0.1547 MV/cm
width b = 3.343 nm, hole charge in b / Q = 0.5032
p_s law = 2.9912e+18, Poisson = 3.0080e+18 cm^-3
n_s Poisson = 6.9814e+10 cm^-3, n_d = 1.0000e+14 cm^-3
S law = 0.7020, Poisson + SRH = 0.6981 cm/s
band bending = 0.1879 eV, gap = 1.12 eV
Q/q[cm^-2] p_s law, p_s Poisson[cm^-3] S law, S Poisson, S Fermi[cm/s]
5e+10 7.478e+15 1.336e+16 280.8 140.6 157.1
1e+11 2.991e+16 3.789e+16 70.2 54.62 55.41
2e+11 1.196e+17 1.301e+17 17.55 16.12 16.13
5e+11 7.478e+17 7.618e+17 2.808 2.757 2.744
1e+12 2.991e+18 3.008e+18 0.702 0.6981 0.686
2e+12 1.196e+19 1.198e+19 0.1755 0.1752 0.1637
5e+12 7.478e+19 7.480e+19 0.02808 0.02807 0.01938
1e+13 2.991e+20 2.991e+20 0.00702 0.00702 0.002234
local exponents of S Poisson: -1.364 -1.760 -1.928 -1.981 -1.994 -1.999 -2.000
exponent from 5e11 to 2e12 cm^-2 = -1.9878
Fermi-Dirac exponent from 5e12 to 1e13 cm^-2 = -3.116
S ratio for tenfold sigma_p = 1.00000
S ratio for tenfold sigma_n = 9.99976
S at excess 2e+15 cm^-3 = 1.3286 cm/s, law 1.3372 cm/s
S ratio 333.15 K to 300 K = 1.1099
masses/m_e: hole 0.3, electron 0.92, 0.19
Q/q = 2e+11 cm^-2: quantum/classical S = 1.006, extra bending = 6.03 meV
Q/q = 1e+12 cm^-2: quantum/classical S = 1.122, extra bending = 27.81 meV
Q/q = 2e+12 cm^-2: quantum/classical S = 1.366, extra bending = 52.41 meV
shift of quantum ratio on halving the grid = -0.11 %
inverse square root of charge density = 10.0 nm
charge setback = 1.5 nm, film eps_r = 9.0
potential fluctuation = 21.5 mV, S factor about 1.41
S change if all traps hold a hole charge = 2.03 %
electron quasi-Fermi drop / kT = 3.32e-05 (D = 10 cm2/s)
Auger coefficient = 1e-31 cm^6/s
Classical Auger S at 1e12 = 2.10e-04, at 1e13 = 2.10e-03 cm/s
all tests passed
```
